# Tip-induced band bending and the apparent tunnelling gap of n-GaAs

## Problem

A metal tip is held at a distance \(d=1.0\) nm above a clean cleaved (110) surface of n-type GaAs, which is taken to have no surface states in the gap. The donor density is \(N=10^{17}\) or \(10^{19}\ \mathrm{cm^{-3}}\).

(a) Treat the vacuum gap and the depletion layer as two capacitors in series. How far are the bands bent at the surface when the sample is at \(+1\) V?

(b) The gap is read from a spectrum as the distance between the conduction-edge and valence-edge features in \(dI/dV\). By how much does it exceed the true gap \(E_g\)?

(c) For which of these results may the tip be treated as a plane?

Use these rough values: dielectric constant \(\varepsilon=12.5\), effective mass \(m^*=0.067\,m\), \(E_g=1.52\) eV, electron affinity \(\chi=4.07\) eV, tip work function \(\Phi_t=4.5\) eV (tungsten-like), tip radius \(R=20\) nm. The temperature is low.

## Solution

### Conventions

Gaussian units are used, with \(e>0\) and \(e^2=1.44\) eV nm. The band bending \(\phi\) is the rise of the electron energy at the surface relative to the bulk, so \(\phi>0\) means bands bent upward and electrons repelled. The bulk conduction edge lies at \(\xi=E_c-E_F\). At both dopings the donor electrons are treated as a degenerate gas in a parabolic band at zero temperature, so \(\xi=-\mu\) with

\[
\mu=\frac{\hbar^2}{2m^*}(3\pi^2N)^{2/3},
\]

which is 0.0117 eV at \(10^{17}\) and 0.253 eV at \(10^{19}\ \mathrm{cm^{-3}}\).

A positive sample voltage \(V\) raises the tip Fermi level by \(eV\) above that of the sample. The work functions differ by \(\Phi_t-(\chi+\xi)\), which adds a contact term. The total electron-energy difference to be shared between vacuum and semiconductor is therefore

\[
U=eV+\Phi_t-\chi-\xi .
\]

### (a) Two capacitors in series

Let \(z\) be the depth below the surface. Assume that all electrons have left a layer of thickness \(W\), whose charge density is then \(eN\). The electron energy is \(-e\) times the electrostatic potential, so Poisson's equation reads \(\phi''=4\pi e^2N/\varepsilon\). With \(\phi=\phi'=0\) at \(z=W\),

\[
\phi(z)=\frac{2\pi e^2N}{\varepsilon}(W-z)^2,\qquad
W=\sqrt{\frac{\varepsilon\phi}{2\pi e^2N}},
\]

where \(\phi\) without an argument is the surface value. The slope at the surface has magnitude \(4\pi e^2NW/\varepsilon\). With no surface charge, the slope in vacuum is \(\varepsilon\) times larger, so the energy drop across the vacuum is

\[
U-\phi=4\pi e^2NWd=\sqrt{8\pi e^2N\varepsilon d^2\,\phi}=2\sqrt{V_0\phi},
\qquad V_0=2\pi e^2N\varepsilon d^2 .
\]

Adding \(V_0\) to both sides of \(U=\phi+2\sqrt{V_0\phi}\) completes the square, \(U+V_0=(\sqrt\phi+\sqrt{V_0})^2\), and hence

\[
\phi=\left(\sqrt{U+V_0}-\sqrt{V_0}\right)^2. \tag{1}
\]

The energy \(V_0\) separates two regimes. For \(U\gg V_0\) nearly all of \(U\) drops in the semiconductor. For \(U\ll V_0\) the bending is small, \(\phi\approx U^2/4V_0\).

In terms of capacitances per area, the vacuum has \(C_v=1/4\pi d\) and the depletion layer has the differential capacitance \(C_s=\varepsilon/4\pi W\). Their ratio is \(C_v/C_s=W/\varepsilon d=\sqrt{\phi/V_0}\). Differentiating \(U=\phi+2\sqrt{V_0\phi}\) gives \(dU/d\phi=1+\sqrt{V_0/\phi}\), so

\[
\frac{d\phi}{dU}=\frac{C_v}{C_v+C_s},\qquad
\frac{\phi}{U}=\frac{1}{1+2\sqrt{V_0/\phi}}=\frac{C_v}{C_v+2C_s}.
\]

The factor 2 arises because the depletion layer is not a linear capacitor: its charge grows as \(\sqrt\phi\), so total charge over total voltage is twice the differential capacitance. The usual divider formula with \(C_s\) gives the response to a small change of bias, not the bending itself.

For \(10^{17}\ \mathrm{cm^{-3}}=10^{-4}\ \mathrm{nm^{-3}}\),

\[
V_0=2\pi(1.44)(10^{-4})(12.5)(1.0)^2=0.0113\ \text{eV},\qquad
U=1+0.43+0.012=1.442\ \text{eV},
\]
\[
\phi=\left(\sqrt{1.453}-\sqrt{0.0113}\right)^2=1.21\ \text{eV},\qquad W=129\ \text{nm}.
\]

For \(10^{19}\ \mathrm{cm^{-3}}\), \(V_0=1.131\) eV and \(U=1.683\) eV, so

\[
\phi=\left(\sqrt{2.814}-\sqrt{1.131}\right)^2=0.38\ \text{eV},\qquad W=7.2\ \text{nm}.
\]

The capacitances tell the same story. The vacuum has \(0.885\ \mathrm{\mu F/cm^2}\), and the depletion layer has 0.086 at the lower and \(1.534\ \mathrm{\mu F/cm^2}\) at the higher doping. The semiconductor takes 84 % of \(U\) in the first case and 22 % in the second.

These are the planar answers to (a). The depletion width of 129 nm is more than six times the tip radius, which already casts doubt on the first of them.

### (b) What the edges of the spectrum measure

Put the sample Fermi level at zero. The tip Fermi level is at \(eV\), and the surface conduction edge is at \(\xi+\phi\). The conduction feature appears when they meet, and the valence feature when the tip level meets the surface valence edge:

\[
eV_c=\xi+\phi_c,\qquad eV_v=\xi-E_g+\phi_v .
\]

Here \(\phi_c\) and \(\phi_v\) are the bendings at these two different biases. Subtraction removes \(\xi\):

\[
E_{\rm app}=e(V_c-V_v)=E_g+\phi_c-\phi_v. \tag{2}
\]

The bending at an arbitrary bias such as \(+1\) V is therefore not the error of the gap. What matters is the vacuum drop \(D=U-\phi\) at alignment. Inserting \(eV_c\) and \(eV_v\) into \(U\) gives

\[
D_c=\Phi_t-\chi=0.43\ \text{eV},\qquad
D_v=\Phi_t-\chi-E_g=-1.09\ \text{eV}.
\]

The vacuum drop at each edge is thus fixed by the tip and the band edges, whatever the doping. Since \(D_v<0\), the bands bend downward at the valence edge and electrons accumulate. Then \(-\phi_v>0\), and both terms in (2) widen the gap.

**Depletion alone.** From \(D_c=2\sqrt{V_0\phi_c}\),

\[
\phi_c=\frac{D_c^2}{4V_0},
\]

which is 4.09 eV at \(10^{17}\) and 0.041 eV at \(10^{19}\ \mathrm{cm^{-3}}\). Neither number can be kept. The first is 2.7 times \(E_g+\mu\), the bending at which the surface valence edge rises above the bulk Fermi level and holes would collect in equilibrium. The second is much smaller than \(\mu=0.253\) eV. If the electron density follows the local band edge, 77 % of it would remain at the surface, which contradicts the assumed empty layer.

**Degenerate electrons.** The second fault is removed, within a local-density picture, by letting the density follow the local band edge. The wave nature of the electrons, which matters near the surface, is taken up at the end. The electron density is \(N(1-\phi/\mu)_+^{3/2}\), where the subscript means that a negative bracket is replaced by zero. Poisson's equation becomes

\[
\phi''=\frac{4\pi e^2N}{\varepsilon}\,c(\phi),\qquad
c(\phi)=1-\left(1-\frac{\phi}{\mu}\right)_+^{3/2}.
\]

Multiply by \(\phi'\) and integrate from the bulk, where \(\phi=\phi'=0\), to the surface:

\[
\tfrac12\phi'^2=\frac{4\pi e^2N}{\varepsilon}\,G(\phi),\qquad
G(\phi)=\int_0^\phi c\,dt=\phi+\frac{2\mu}{5}\left[\left(1-\frac{\phi}{\mu}\right)_+^{5/2}-1\right].
\]

The vacuum drop satisfies \(|D|=\varepsilon d\,|\phi'|\), so \(D^2=8\pi e^2N\varepsilon d^2G\), that is,

\[
D^2=4V_0\,G(\phi). \tag{3}
\]

This holds for either sign of \(\phi\), with \(\phi\) and \(D\) of the same sign. Three limits show its content.

1. For \(\phi>\mu\), \(G=\phi-2\mu/5\). This is depletion with an offset. Replacing \(\phi\) and \(U\) in (1) by \(\phi-2\mu/5\) and \(U-2\mu/5\) corrects part (a): at \(10^{19}\) the bending at \(+1\) V becomes \(0.101+(\sqrt{2.713}-\sqrt{1.131})^2=0.44\) eV instead of 0.38 eV. At \(10^{17}\) it stays at 1.21 eV.

2. For \(|\phi|\ll\mu\), expand \((1-x)^{5/2}\approx1-\tfrac52x+\tfrac{15}{8}x^2\) with \(x=\phi/\mu\). The linear terms cancel and \(G\approx3\phi^2/4\mu\), so \(|\phi|\approx|D|\sqrt{\mu/3V_0}\). At \(10^{19}\) this gives \(\phi_c\approx0.43\sqrt{0.253/3.39}=0.12\) eV; the root of (3) is 0.123 eV, three times the depletion value. Since \(\mu\propto N^{2/3}\) and \(V_0\propto N\), the bending in this limit falls only as \(N^{-1/6}\).

3. For strong accumulation, \(-\phi\gg\mu\), \(G\approx(2\mu/5)(-\phi/\mu)^{5/2}\). Then \((-\phi)^{5/2}\approx5D^2\mu^{3/2}/8V_0\), and the doping cancels because \(\mu^{3/2}\propto N\). The accumulated electrons, not the donors, set the screening. This explains why \(\phi_v\) depends on doping far less than the depletion law would suggest: (3) gives \(-0.360\) eV at \(10^{17}\) and \(-0.276\) eV at \(10^{19}\), where the limit is not yet reached.

The planar excess \(\phi_c-\phi_v\) is now 0.40 eV at \(10^{19}\), but still 4.45 eV at \(10^{17}\). Degeneracy does not help there. Two things are missing. Holes, if they reach equilibrium, would collect at the surface and hold even a planar \(\phi_c\) near 1.6 eV, slightly above \(E_g+\mu\). The finite size of the tip lowers it much further, to a value at which no holes collect.

### (c) The finite tip

Replace the plane by a metal sphere of radius \(R\) whose lowest point is at height \(d\). Two upper bounds on the bending follow without solving the full problem.

**First bound: the plane.** Compare sphere and plane at the same \(U>0\). Let \(w=\phi_{\rm sphere}-\phi_{\rm plane}\) in the region below height \(d\). At height \(d\) the plane has the value \(U\) and the sphere solution is at most \(U\), so \(w\le0\) there; far away \(w\le0\) too. If \(w\) were positive somewhere, it would have a positive maximum inside. But where \(w>0\), \(\nabla\cdot(\varepsilon\nabla w)\) is proportional to \(c(\phi_{\rm sphere})-c(\phi_{\rm plane})\ge0\), because \(c\) never decreases, and such a function has no interior maximum above its boundary values. Hence \(w\le0\).

**Second bound: no doping.** The same argument with the donor and electron charge removed from the comparison solution shows that the bending is at most that of a sphere over an undoped dielectric. That problem is solved by image charges. In energy units, start with \(q_0=RU\) at the centre, at height \(h_0=R+d\). A charge \(q_i\) at height \(h_i\) has an image \(-\beta q_i\) at depth \(h_i\), with \(\beta=(\varepsilon-1)/(\varepsilon+1)\). This image lies at distance \(s_i=R+d+h_i\) from the centre. To keep the sphere at constant potential it must be balanced by

\[
q_{i+1}=\beta q_i\frac{R}{s_i},\qquad h_{i+1}=R+d-\frac{R^2}{s_i}.
\]

Inside the dielectric each charge acts with strength \(2q_i/(\varepsilon+1)\), so below the apex

\[
\phi=fU,\qquad f=\frac{2}{\varepsilon+1}\sum_i\frac{q_i/U}{h_i}=0.450 .
\]

At an edge \(U=D+\phi\), hence \(\phi=fD/(1-f)\). For the conduction edge this is \(0.818\times0.43=0.35\) eV.

Both bounds carry over from fixed \(U\) to fixed \(D\). At the value of \(U\) where the bounding solution has vacuum drop \(D\), the sphere has at least that drop. It therefore reaches \(D\) at the same or a smaller \(U\), with the same or a smaller \(\phi=U-D\). For \(U<0\) all signs reverse.

At \(10^{17}\) the planar 4.09 eV is thus replaced by at most 0.35 eV. At \(10^{19}\) the plane gives the tighter limit, 0.12 eV.

**The estimate itself.** The nonlinear Poisson equation with \(c(\phi)\) was solved numerically for the sphere, with the vacuum drop on the axis held at \(D_c\) or \(D_v\). Without doping the same solver gives \(f=0.449\), against 0.450 from the images. A coarser mesh changes the gap excess by about 1 meV, and a different discretization moves the sphere entries by 2 to 3 meV, so their last digit can be off by one.

| Energies in eV | \(10^{17}\ \mathrm{cm^{-3}}\) | \(10^{19}\ \mathrm{cm^{-3}}\) |
|---|---:|---:|
| \(\phi\) at +1 V, planar depletion | 1.21 | 0.38 |
| \(\phi\) at +1 V, sphere | 0.53 | 0.32 |
| \(\phi_c\), planar depletion | 4.09 | 0.04 |
| \(\phi_c\), sphere | 0.23 | 0.09 |
| \(\phi_v\), sphere | −0.29 | −0.22 |
| Gap excess, sphere | 0.51 | 0.32 |
| Apparent gap, sphere | 2.03 | 1.84 |

In this model the gap is overestimated by about 0.5 eV at the lower and 0.3 eV at the higher doping, or 34 % and 21 % of \(E_g\). Within this model, which places all electrons in the lowest (Γ) conduction valley, a hundredfold change of doping changes the excess by less than a factor of two. More than half of it comes from the valence side, which a pure depletion picture omits.

The planar treatment is therefore usable at \(10^{19}\) if the electrons are treated as degenerate: its excess of 0.40 eV is a quarter above the sphere's 0.32 eV. For the bending at \(+1\) V it is only a rough guide even there, 0.44 eV against 0.32 eV for the sphere. At \(10^{17}\) it fails for the conduction edge, and at \(+1\) V it more than doubles the bending.

### Reading the numbers against a real measurement

**Which gap is meant.** Equation (2) concerns band-edge features, not the first detectable current. At \(10^{17}\) the bands are flat at \(eV=-(0.43+0.012)=-0.44\) eV. At more negative bias conduction electrons accumulate under the tip and can tunnel out, long before the valence edge is reached at \(-1.82\) V. A gap read from the current onset can then come out smaller than \(E_g\). At \(10^{19}\) the conduction feature lies at \(-0.16\) V, so the surface is metallic at zero bias and there is no current-free gap around it.

**Tip and donors.** The radius and work function of a real tip are seldom well known. At \(10^{17}\), with all else fixed, \(\phi_c\) is 0.16 eV for \(R=10\) nm and 0.36 eV for \(R=50\) nm. A conical shank of half-angle 15° hardly matters: it raises \(\phi_c\) by only a few meV. The mean donor spacing at this doping is 21.5 nm, about the tip radius, so the bending varies from place to place. For donors at random positions, linear response about the sphere solution gives \(\phi_c\) a standard deviation of roughly 0.02 eV, a tenth of its value. At \(10^{19}\) the same estimate gives about 0.08 eV, nearly as large as \(\phi_c\) itself, because many more donors lie within a few nanometres of the apex. The smooth-charge values at that doping are therefore only averages over position.

**Accumulation layer.** The local-density treatment ignores the quantization of motion normal to the surface. Its size can be estimated for the plane at \(10^{17}\) by placing all accumulated electrons in one state \(\psi\propto z\,e^{-bz/2}\). The surface slope is \(F=|D_v|/\varepsilon d\), equivalent to 0.87 MV/cm. The kinetic energy is \(T=\hbar^2b^2/8m^*\). The fraction of electrons beyond depth \(z\) is \(P=e^{-bz}(1+bz+b^2z^2/2)\), so the mean potential energy is \(F\int P^2dz=33F/16b\). Minimizing \(T\) plus half this energy (each pair counted once) puts the level at 0.330 eV above the surface band edge. The sheet density \(|D_v|/4\pi e^2d=6.0\times10^{12}\ \mathrm{cm^{-2}}\) fills the subband by a further 0.215 eV. Since the Fermi level lies \(\mu\) above the bulk edge, \(-\phi_v=0.330+0.215-0.012=0.53\) eV, against 0.36 eV from (3). This is somewhat too high: a self-consistent solution of the Schrödinger and Poisson equations for the plane, with all subbands, gives 0.49 eV. With \(b=0.68\ \mathrm{nm^{-1}}\) the charge in this state raises the band edge by only \(F\int P\,dz=3F/b=0.38\) eV between surface and bulk, so the filled subband would reach above the bulk Fermi level, and higher subbands would share the electrons. A nonparabolic band acts the other way and lowers 0.36 to 0.33 eV. 
All these figures count only electrons in the Γ valley. In GaAs the L valleys begin about 0.30 eV higher and hold many more states (density-of-states mass about \(0.56\,m\)). At the valence edge the Fermi level lies \(\mu-\phi_v\) above the surface band edge. For the sphere at \(10^{19}\) this is 0.48 eV, so the L valleys would fill too. Including them in the same local-density model changes \(\phi_v\) there from \(-0.22\) to about \(-0.14\) eV and the gap excess from 0.32 to 0.23 eV; at \(10^{17}\) the sphere value is practically unchanged. Quantization acts in the opposite direction on the valence side. Its main effect, that electron waves vanish at the surface, can be included by multiplying the local density by \(1-3j_1(x)/x\), where \(x=2k_Fz\), \(k_F\) is the local Fermi wave number and \(j_1\) a spherical Bessel function. With Γ electrons only, the sphere then gives \(\phi_v=-0.37\) eV at \(10^{17}\) and \(-0.36\) eV at \(10^{19}\). At \(10^{19}\) the same effect nearly empties the first nanometre below the surface. These uncovered donors supply much of the charge that the vacuum drop requires, and \(\phi_c\) falls from 0.09 to 0.02 eV; at \(10^{17}\) it hardly changes. The gap excess becomes 0.60 and 0.38 eV. The L valleys, left out of these last figures, would reduce the excess, mostly at \(10^{19}\). The tabulated excess is thus uncertain by one or two tenths of an eV.

**Leakage and temperature.** Electrons can also tunnel through the bent layer between the tip and bulk states that lie below the surface conduction edge; the direction depends on the sign of the bias. At the bulk edge energy, the semiclassical factor \(\exp(-2\int\sqrt{2m^*\phi}\,dz/\hbar)\) for the sphere, with the local-density bending, is \(4\times10^{-9}\) at \(10^{17}\) but \(8\times10^{-3}\) at \(10^{19}\). The conduction feature is therefore less sharp at the higher doping, and part of its shift may be lost. Bulk valence states above the surface valence edge leak in the same way through the downward-bent layer; with a light-hole mass of \(0.08\,m\) the factor is \(4\times10^{-7}\) at \(10^{17}\) and \(4\times10^{-4}\) at \(10^{19}\). At 300 K, with the material parameters unchanged, the planar \(\phi_v\) at \(10^{17}\) goes from \(-0.36\) to \(-0.40\) eV, while at \(10^{19}\) both bendings move by about 1 meV.

Image forces in the vacuum barrier are left out. So are surface steps and defects, whose charge can hold the bands nearly fixed and so invalidate the field continuity used throughout. The tabulated values, which assume Γ electrons with a local density, are in the numerical output below.

## Computed results

```
inputs: eps 12.5, m*/m 0.067, Eg 1.52 eV, affinity 4.07 eV
tip: work function 4.5 eV, R 20.0 nm, gap d 1.0 nm
vacuum drop at edges: D_c 0.430 eV, D_v -1.090 eV
vacuum capacitance 0.885 uF/cm2
undoped sphere phi/U: images 0.4499, solver 0.4493
undoped-sphere bounds: phi_c 0.352 eV, phi_v -0.892 eV
--- N = 1e17 cm^-3: mu 0.0117 eV, V0 0.0113 eV
at +1.0 V: U 1.442 eV, depletion phi 1.208 eV, W 129.2 nm
  C_s 0.086 uF/cm2, phi/U 0.838, dphi/dU 0.912
  planar degenerate phi 1.208 eV, sphere phi 0.531 eV
conduction edge phi_c: depletion 4.087, planar 4.092, sphere 0.228 eV
  planar depletion phi_c/(Eg+mu) 2.67
valence edge phi_v: planar -0.360, sphere -0.286 eV
edge biases, sphere: 0.216 V and -1.818 V
gap excess: planar 4.452 eV, sphere 0.514 eV
apparent gap, sphere 2.034 eV
  coarser-mesh shift of excess 1.4 meV
  tunnelling exponent of bent layer 19.34, exp(-) 4.0e-09
  300 K planar: phi_c 4.114, phi_v -0.404 eV
  nonparabolic planar phi_v -0.332 eV
  exchange lowering of band edge 11 meV
  mean donor spacing 21.5 nm
--- N = 1e19 cm^-3: mu 0.2526 eV, V0 1.1309 eV
at +1.0 V: U 1.683 eV, depletion phi 0.377 eV, W 7.2 nm
  C_s 1.534 uF/cm2, phi/U 0.224, dphi/dU 0.366
  planar degenerate phi 0.442 eV, sphere phi 0.319 eV
conduction edge phi_c: depletion 0.041, planar 0.123, sphere 0.094 eV
  planar depletion phi_c/(Eg+mu) 0.02
valence edge phi_v: planar -0.276, sphere -0.224 eV
edge biases, sphere: -0.159 V and -1.997 V
gap excess: planar 0.399 eV, sphere 0.318 eV
apparent gap, sphere 1.838 eV
  coarser-mesh shift of excess 1.2 meV
  tunnelling exponent of bent layer 4.80, exp(-) 8.2e-03
  300 K planar: phi_c 0.124, phi_v -0.277 eV
  nonparabolic planar phi_v -0.235 eV
  exchange lowering of band edge 49 meV
  mean donor spacing 4.6 nm
--- neglected effects, 1e17 cm^-3 unless stated
phi_c for R = 10 nm 0.159 eV, R = 50 nm 0.360 eV
phi_c with conical shank (half-angle 15 deg) 0.230 eV
accumulated sheet density (planar) 6.02e+12 cm^-2
surface field at valence edge (planar) 0.87 MV/cm
one-subband level 0.330 eV, filling 0.215 eV
one-subband phi_v -0.533 eV
```
